\section*{Electron Density and Scatterer Density in a Compensated Semiconductor}

\section*{Problem}

A semiconductor contains singly charged donors, $N_D=1\times10^{17}\,\mathrm{cm^{-3}}$, and singly charged acceptors, $N_A=6\times10^{16}\,\mathrm{cm^{-3}}$. In parts (a) to (c) all of them are ionized.

\begin{enumerate}
\item[(a)] Find the free-electron density $n$ and the density $N_I$ of ionized scatterers. When do thermally generated electron--hole pairs spoil the result for $n$?
\item[(b)] Donors and acceptors carry opposite charges. Why do they not cancel as scatterers, and what would make them do so?
\item[(c)] Does an acceptor scatter an electron as strongly as a donor?
\item[(d)] Give the donors a finite binding energy $E_d$. How far do $n$ and $N_I$ move?
\item[(e)] At fixed $n$, how much does compensation change the mobility at 300 K?
\end{enumerate}

For numbers, use rough values for $\beta$-Ga$_2$O$_3$ with a shallow silicon-like donor and a deep iron-like acceptor: gap 4.8 eV, electron mass $m=0.28\,m_0$, hole mass $3\,m_0$, relative permittivity 10, $E_d=0.04$ eV, acceptor level $E_a=0.8$ eV below the conduction band, and phonon-limited mobility $200\,\mathrm{cm^2/Vs}$ at 300 K. The band is taken as parabolic and isotropic, and energies are measured from its edge.

\section*{Solution}

\subsection*{(a) A difference and a sum}

The crystal is neutral. With hole density $p$,
\begin{equation}
n+N_A^-=p+N_D^+ .
\label{eq:neutral}
\end{equation}
Under full ionization $N_D^+=N_D$ and $N_A^-=N_A$. Write $D=N_D-N_A$. For Boltzmann statistics $n\propto e^{E_F/k_BT}$ and $p\propto e^{-E_F/k_BT}$, so $np$ does not depend on the Fermi level $E_F$; call it $n_i^2$. Putting $p=n_i^2/n$ into \eqref{eq:neutral} and multiplying by $n$,
\begin{equation}
n^2-Dn-n_i^2=0,\qquad
n=\frac D2+\sqrt{\frac{D^2}{4}+n_i^2},
\label{eq:pairs}
\end{equation}
where the other root is negative. For $n_i\ll D$ the root tends to $D$:
\[
n=N_D-N_A=(10-6)\times10^{16}=4\times10^{16}\,\mathrm{cm^{-3}} .
\]
Each acceptor has taken one electron that a donor gave up. Both dopants are then charged, and both count as scatterers:
\[
N_I=N_D+N_A=(10+6)\times10^{16}=1.6\times10^{17}\,\mathrm{cm^{-3}} .
\]
A cube of side 100 nm holds on average 100 donors, 60 acceptors and 40 free electrons. With $K=N_A/N_D=0.6$,
\[
\frac{N_I}{n}=\frac{1+K}{1-K}=\frac{1.6}{0.4}=4 .
\]
The ratio is 1 without compensation. The formula diverges as $K\to1$, but thermally generated carriers, neglected here, keep the true ratio finite.

In the wide-gap example the equilibrium hole density at 300 K is of order $10^{-59}\,\mathrm{cm^{-3}}$, which is zero for every purpose here. A model gap of 0.3 eV, with the same masses, gives $n_i=6.65\times10^{16}\,\mathrm{cm^{-3}}$. Equation \eqref{eq:pairs} then yields $n=8.95\times10^{16}\,\mathrm{cm^{-3}}$, more than twice $D$, while $N_I$ is unchanged. A solution with Fermi--Dirac statistics gives $8.92\times10^{16}\,\mathrm{cm^{-3}}$.

If $N_A>N_D$ and the acceptors are deep, the donors cannot fill them all. With $n$ and $p$ negligible, \eqref{eq:neutral} gives $N_A^-=N_D$, hence $N_I=2N_D$. The sum $N_D+N_A$ thus rests on full ionization.

\subsection*{(b) Why opposite charges do not cancel}

Let dopant $j$ have charge sign $z_j=\pm1$ and position $\mathbf R_j$. In the first Born approximation the amplitude for momentum transfer $\hbar\mathbf q$ is proportional to the Fourier transform of the total potential. Shifting a centre by $\mathbf R_j$ multiplies its transform by a phase, so the rate is proportional to
\[
S=\Big|\sum_j z_je^{i\mathbf q\cdot\mathbf R_j}\Big|^2
=\sum_j z_j^2+\sum_{i\ne j}z_iz_j\,e^{i\mathbf q\cdot(\mathbf R_i-\mathbf R_j)} .
\]
For independent, uniformly random positions in a periodic box, each phase factor averages to zero at every allowed $\mathbf q\neq0$. The cross terms vanish and $z_j^2=1$ for both signs. The mean of $S$ is therefore the number of donors plus the number of acceptors.

Correlated positions change this. Suppose that every acceptor sits at distance $d$ from its own donor, in a random direction. Each pair keeps the cross term $-2\cos(\mathbf q\cdot\mathbf d)$. With $u$ the cosine of the angle between $\mathbf q$ and $\mathbf d$, its average is
\[
-2\cdot\frac12\int_{-1}^{1}\cos(qdu)\,du=-2\,\frac{\sin qd}{qd}.
\]
Per unit volume the strength becomes
\begin{equation}
N_D+N_A-2N_A\,\frac{\sin qd}{qd}.
\label{eq:pairing}
\end{equation}
For $qd\ll1$ this is $N_D-N_A$: a close pair acts as a neutral object. For $qd\gg1$ the sum returns.

In the 100 nm cube, at $q=0.314\,\mathrm{nm^{-1}}$, an average over 4000 random arrangements and three directions of $\mathbf q$ gives $S=159.5$, against the expected 160. With all acceptors paired at 1 nm, \eqref{eq:pairing} gives 42.0 and the sample 40.8. For many random phases $S$ scatters by about its own mean, so 12\,000 values carry a standard error near 0.9\%. The paired sample is thus low by about three standard errors. It separates 42 from 160 clearly, but is no precise confirmation of the formula, which rests on the average above.

\subsection*{(c) The weight of each sign}

The free electrons screen each dopant. A small potential $\phi$ changes their density by $ne\phi/k_BT$, and Poisson's equation becomes $\nabla^2\phi=\phi/L^2$ away from the dopant, with
\[
L=\sqrt{\frac{\varepsilon k_BT}{ne^2}}=18.9\ \mathrm{nm}
\]
at 300 K. An electron therefore has potential energy $V=\mp e^2e^{-r/L}/(4\pi\varepsilon r)$ near a donor (upper sign) or an acceptor (lower sign). The Fourier transform of $e^{-r/L}/(4\pi r)$ is $1/(q^2+L^{-2})$. Multiplying the transform of $V$ by $-m/(2\pi\hbar^2)$ gives the Born amplitude
\[
f=\pm\frac{2/a}{q^2+L^{-2}},\qquad
a=\frac{4\pi\varepsilon\hbar^2}{me^2}=1.89\ \mathrm{nm}.
\]
The sign drops out of $|f|^2$. Momentum loss weights each collision by $1-\cos\theta$. Put $s=1-\cos\theta$, so that $q^2=2k^2s$, and then $t=2k^2L^2s$:
\begin{align}
\sigma&=2\pi\int_0^2\frac{4}{a^2}\frac{s\,ds}{(2k^2s+L^{-2})^2}
=\frac{2\pi}{a^2k^4}\int_0^b\frac{t\,dt}{(1+t)^2}\nonumber\\
&=\frac{2\pi}{a^2k^4}\left[\ln(1+b)-\frac{b}{1+b}\right],\qquad b=4k^2L^2,
\label{eq:born}
\end{align}
using $t/(1+t)^2=1/(1+t)-1/(1+t)^2$. At electron energy $3k_BT$, $k=0.755\,\mathrm{nm^{-1}}$, so $b\approx814$ and $\sigma=30.9\,\mathrm{nm^2}$.

The approximation is good when $1/(ka)\ll1$. Here $1/(ka)=0.70$, so the equality of signs needs checking beyond Born. Solving the radial Schr\"odinger equation for this $V$ gives phase shifts $\delta_l$, and
\[
f=\frac1k\sum_l(2l+1)f_lP_l(\cos\theta),\qquad f_l=\frac{e^{2i\delta_l}-1}{2i}.
\]
Orthogonality of the $P_l$, with $(2l+1)xP_l=(l+1)P_{l+1}+lP_{l-1}$ for the $\cos\theta$ term, turns the weighted integral into
\begin{align*}
\sigma&=\frac{4\pi}{k^2}\sum_l\left[(2l+1)|f_l|^2-2(l+1)\,\mathrm{Re}(f_lf_{l+1}^*)\right]\\
&=\frac{4\pi}{k^2}\sum_l(l+1)|f_l-f_{l+1}|^2
=\frac{4\pi}{k^2}\sum_l(l+1)\sin^2(\delta_l-\delta_{l+1}).
\end{align*}
The second line uses $2l+1=(l+1)+l$ and relabels the part with $l$. Relative to \eqref{eq:born}, the results are:

\begin{center}
\begin{tabular}{ccc}
energy & donor/Born & acceptor/Born\\
$1\,k_BT$ & 0.82 & 0.59\\
$3\,k_BT$ & 0.93 & 0.80\\
$6\,k_BT$ & 0.96 & 0.89
\end{tabular}
\end{center}

At these energies both signs scatter less than Born predicts, and the repulsive acceptor less than the attractive donor. The gap narrows as the energy rises. At $3k_BT$ the mixture scatters like
\[
(0.925\times10+0.803\times6)\times10^{16}\approx1.41\times10^{17}\,\mathrm{cm^{-3}}
\]
Born centres. The number of charged centres is still $1.6\times10^{17}\,\mathrm{cm^{-3}}$; their weights differ. For charges reduced to 0.05 of their value, the mean of the two signs at $3k_BT$ agrees with Born to 0.05\%, as it should for weak scattering.

One limitation remains. The mean spacing of dopants, $100\,\mathrm{nm}/160^{1/3}\approx18$ nm, is close to $L$, so the screened potentials overlap and treating collisions one at a time is itself approximate.

\subsection*{(d) Donors of finite depth}

Give each donor a single bound level, ignoring excited states and any change of $E_d$ by screening. A donor is then either empty, with statistical weight 1, or holds one electron of either spin at energy $-E_d$, with weight $2e^{(E_F+E_d)/k_BT}$. For a dilute electron gas $n=N_ce^{E_F/k_BT}$, where $N_c=3.72\times10^{18}\,\mathrm{cm^{-3}}$ at 300 K; the first degeneracy correction, $n/(\sqrt8N_c)$, is 0.4\%. Hence
\[
N_D^+=\frac{N_D}{1+n/n_1},\qquad n_1=\frac{N_c}{2}e^{-E_d/k_BT}.
\]
With filled acceptors and no holes, \eqref{eq:neutral} reads $n+N_A=N_Dn_1/(n_1+n)$. Multiplying out,
\begin{equation}
n^2+(N_A+n_1)n-n_1(N_D-N_A)=0 .
\label{eq:partial}
\end{equation}
Dividing by $n_1$ and solving for the linear term gives $n=D/[1+(n+N_A)/n_1]$. Near full ionization $n+N_A\approx N_D$, so the condition for the simple difference is $N_D\ll n_1$.

At 300 K, $k_BT=0.02585$ eV and $n_1=3.96\times10^{17}\,\mathrm{cm^{-3}}$, only four times $N_D$. In units of $10^{16}\,\mathrm{cm^{-3}}$, \eqref{eq:partial} gives
\[
n=\frac{-45.56+\sqrt{45.56^2+4(39.56)(4)}}{2}\approx3.24 .
\]
This is 19\% below the ideal value, although 92.4\% of the donors are ionized. The 7.6\% that are neutral amount to $0.76\times10^{16}\,\mathrm{cm^{-3}}$, which is 19\% of the small difference $D$. The sum loses the same amount, a mere 4.7\%:
\[
N_I=n+2N_A=(3.24+12)\times10^{16}\approx1.52\times10^{17}\,\mathrm{cm^{-3}} .
\]
At 500 K the shortfalls are 5.8\% in $n$ and 1.5\% in $N_I$. The acceptors stay filled: with degeneracy factor 1, their empty fraction is $(N_c/n)e^{-E_a/k_BT}$, about $2\times10^{-6}$ at 500 K and far less at 300 K.

\subsection*{(e) What compensation does to the mobility}

Return to full ionization. Independent centres give a momentum-loss rate $1/\tau=N_Iv\sigma$ at speed $v$. In a weak field $F$ along $x$, the Boltzmann equation gives the change $f_1=-eF\tau v_xf_0/k_BT$ of the thermal distribution $f_0$. Averaging $v_x$, with $v_x^2\to v^2/3$ and $x=E/k_BT$ from here on,
\[
\mu_I=\frac em\,\frac{\int_0^\infty\tau\,x^{3/2}e^{-x}dx}{\int_0^\infty x^{3/2}e^{-x}dx}.
\]
Apart from the slow logarithm in \eqref{eq:born}, $\tau\propto k^4/v\propto x^{3/2}$. The upper integrand then varies as $x^3e^{-x}$ and peaks at $x=3$, which is why $3k_BT$ was singled out above.

With the Born cross-section, $\mu_I\approx3500\,\mathrm{cm^2/Vs}$ for the compensated crystal. A crystal with $N_A=0$ and the same $n$ and temperature has the same $L$ and a quarter of the scatterers, hence $\mu_I\approx14\,000\,\mathrm{cm^2/Vs}$. Adding the phonon and impurity rates by Matthiessen's rule, which ignores their different energy dependence,
\[
\mu=\left(\frac1{3472}+\frac1{200}\right)^{-1}\approx189\,\mathrm{cm^2/Vs},
\]
against $197\,\mathrm{cm^2/Vs}$ without acceptors. In this estimate, four times as many scatterers lower the total mobility by about 4\%. The rule tends to understate the loss, because impurities scatter slow electrons most strongly. Adding the two rates at each energy before averaging, with the Born cross-section and a phonon relaxation time that varies as $x^{1/2}$, $x^0$ or $x^{-1/2}$ (each scaled to give $200\,\mathrm{cm^2/Vs}$ alone), makes the loss about 5\%, 7\% or 11\%. These figures belong to the three model laws. Polar optical phonons, which are important in $\beta$-Ga$_2$O$_3$, have an emission threshold and follow no single power of $x$. Electrons too slow to emit a phonon are scattered less by the lattice, so impurities matter more for them. Take a single polar mode of energy 0.044 eV, again scaled to $200\,\mathrm{cm^2/Vs}$ alone. This scattering is inelastic, so no relaxation time describes it exactly. A momentum-relaxation time, which weights each event from $k$ to $k'$ by $1-(k'/k)\cos\theta$, makes the loss about 19\%, while the linearized Boltzmann equation with scattering-in retained gives about 13\%. The 4\% from Matthiessen's rule should therefore not be taken as a prediction for that material. If instead the donor density is held fixed and the acceptors are removed, $n$ rises from 4 to $10\times10^{16}\,\mathrm{cm^{-3}}$ under full ionization. In this example, the main cost of compensation to the conductivity is lost electrons.

\subsection*{The model beside a real layer}

The material parameters are rough values for $\beta$-Ga$_2$O$_3$, and $K=0.6$ is heavy compensation for a layer meant to conduct. Of the idealizations sized here, full ionization moves the electron density most: by 19\% at 300 K for a donor 0.04 eV deep, and by less in a hot device. The 19\% belongs to a donor with one unscreened level. Screening with $L\approx10a$ reduces the binding of a hydrogen-like donor from 38 to about 31 meV, which alone would give 14\%. Excited states hold electrons too, and a hydrogen-like second shell at 0.01 eV added to the 0.04 eV level would give 33\%. The density $n_1$ falls exponentially as $E_d$ grows, so a deeper donor would need \eqref{eq:partial} from the start. For the scattering strength the larger uncertainty is where the dopants sit, since complete pairing at 1 nm would cut it to about a quarter at the $q$ considered. That is a limiting case, not a claim about grown crystals. The program also evaluates part (d) at 400 K, where the shortfalls are 9.7\% in $n$ and 2.4\% in $N_I$.

\section*{Calculated quantities}
\begin{verbatim}
donors N_D = 1.00e+17 cm^-3, acceptors N_A = 6.00e+16 cm^-3
compensation ratio K = 0.60
full ionization: n = 4.000e+16 cm^-3
full ionization: N_I = 1.600e+17 cm^-3
ratio N_I/n = 4.000
100 nm cube: 100 donors, 60 acceptors, 40.0 electrons
inputs: gap 4.8 eV, masses 0.28 and 3.0, eps_r 10.0
inputs: donor depth 0.04 eV, acceptor depth 0.8 eV
kT at 300 K = 0.02585 eV, Nc = 3.718e+18 cm^-3
Fermi level, full ionization, 300 K = -0.1171 eV
hole density at 300 K = 2.8e-59 cm^-3
degeneracy correction n/(sqrt(8) Nc) = 0.38 %
narrow-gap test: gap 0.3 eV, n_i = 6.651e+16 cm^-3
narrow-gap n: solved 8.918e+16, formula 8.945e+16 cm^-3
300 K, finite depth: n1 = 3.956e+17 cm^-3, donors ionized 92.4 %
   n = 3.241e+16 cm^-3 (-19.0 %), N_I = 1.524e+17 cm^-3 (-4.7 %)
   empty fraction of acceptors = 4.2e-12
400 K, finite depth: n1 = 8.968e+17 cm^-3, donors ionized 96.1 %
   n = 3.612e+16 cm^-3 (-9.7 %), N_I = 1.561e+17 cm^-3 (-2.4 %)
   empty fraction of acceptors = 1.3e-08
500 K, finite depth: n1 = 1.581e+18 cm^-3, donors ionized 97.7 %
   n = 3.767e+16 cm^-3 (-5.8 %), N_I = 1.577e+17 cm^-3 (-1.5 %)
   empty fraction of acceptors = 1.8e-06
random dopants: q = 0.314 nm^-1, strength = 159.5 (sum of counts 160)
all acceptors paired at 1.0 nm: strength = 40.8 (formula 42.0)
Bohr radius a = 1.890 nm, Debye length L = 18.90 nm
at 3 kT: k = 0.755 nm^-1, 1/(k a) = 0.701
Born transport cross-section at 3 kT = 30.89 nm^2
weak-charge partial waves / Born = 0.9995
1 kT: donor/Born = 0.817, acceptor/Born = 0.589
3 kT: donor/Born = 0.925, acceptor/Born = 0.803
6 kT: donor/Born = 0.963, acceptor/Born = 0.891
Born-equivalent scatterer density at 3 kT = 1.407e+17 cm^-3
impurity-limited mobility, compensated = 3472 cm2/Vs
Brooks-Herring formula, compensated = 3537 cm2/Vs
impurity-limited mobility, N_A = 0, same n = 13889 cm2/Vs
phonon-limited mobility (rough input) = 200 cm2/Vs
total mobility: compensated 189.1, uncompensated 197.2 cm2/Vs
\end{verbatim}
